# Minimum of lognormal oxide lifetimes: Gumbel limit on a logarithmic scale: test program

```python
# RESULT UNDER TEST
# The minimum M of N independent lognormal lifetimes, ln T = mu + sigma*Z, is
# not lognormal for N >= 2. With b = -Phi^-1(1/N) and a = Phi(-b)/phi(b),
# G = (ln M - mu + sigma*b)/(sigma*a) tends to the Gumbel law for minima,
# P(G <= g) = 1 - exp(-exp(g)).
# Phi, phi: standard normal distribution and density; y = (ln t - mu)/sigma;
# kappa = 1 - a*b: curvature that controls the leading error.
# Example: rough typical values for a 5 nm SiO2 gate oxide under stress.
import numpy as np
from scipy import constants as const
from scipy import integrate, optimize
from scipy.special import ndtr, ndtri, log_ndtr, zeta


def norming(n):
    b = -ndtri(1.0 / n)
    a = np.exp(log_ndtr(-b) + b * b / 2) * np.sqrt(2 * np.pi)
    return b, a, 1 - a * b


def log_upper(y):
    """Logarithm of 1 - Phi(y), accurate on both sides."""
    y = np.asarray(y, dtype=float)
    return np.where(y < 0, np.log1p(-ndtr(np.minimum(y, 0))), log_ndtr(-y))


def min_cdf(y, n):
    return -np.expm1(n * log_upper(y))


def normal_from_log(log_p):
    return optimize.brentq(lambda z: log_ndtr(z) - log_p, -1e4, 5.0)


g = np.linspace(-40, 10, 100001)
gumbel = -np.expm1(-np.exp(g))
gumbel_density = np.exp(g - np.exp(g))


def moments(density):
    norm = integrate.trapezoid(density, g)
    assert abs(norm - 1) < 1e-6
    mean = integrate.trapezoid(g * density, g)
    var = integrate.trapezoid((g - mean) ** 2 * density, g)
    third = integrate.trapezoid((g - mean) ** 3 * density, g)
    return mean, np.sqrt(var), third / var ** 1.5


def min_density(n):
    b, a, _ = norming(n)
    y = -b + a * g
    log_d = np.log(n * a) - y * y / 2 - 0.5 * np.log(2 * np.pi)
    return np.exp(log_d + (n - 1) * log_upper(y))


# Example inputs (times in s, areas in cm2)
thickness_nm, field, temperature = 5.0, 10.0, 398.0
area_test, area_chip = 1e-5, 0.1
median_test, sigma = 1e4, 0.4
target = 1e-4
mu = np.log(median_test)
N = round(area_chip / area_test)
b, a, kappa = norming(N)

# Weakest-link law against direct sampling of lognormal lifetimes
rng = np.random.default_rng(12345)
chips, block = 4000, 200
minima = np.concatenate([rng.lognormal(mu, sigma, (block, N)).min(axis=1)
                         for _ in range(chips // block)])
ordered = np.sort((np.log(minima) - mu) / sigma)
model = min_cdf(ordered, N)
rank = np.arange(chips)
ks = max(np.max((rank + 1) / chips - model), np.max(model - rank / chips))
assert ks < 1.95 / np.sqrt(chips)      # sampling limit, about 0.1 % level
mean_g, sd_g, skew_g = moments(min_density(N))
sample_g = (ordered + b) / a
sample_skew = np.mean((sample_g - sample_g.mean()) ** 3) / sample_g.std() ** 3
assert abs(sample_g.mean() - mean_g) < 5 * sd_g / np.sqrt(chips)
assert abs(sample_g.std() / sd_g - 1) < 0.08
assert abs(sample_skew - skew_g) < 0.3

# A lognormal minimum would have one probit slope; the two tails disagree
slopes = {}
for n in (2, N):
    low = [normal_from_log(np.log(min_cdf(x, n))) for x in (-30.5, -29.5)]
    high = [-normal_from_log(n * log_ndtr(-x)) for x in (29.5, 30.5)]
    slopes[n] = (low[1] - low[0], high[1] - high[0])
    assert abs(slopes[n][0] - 1) < 0.02
    assert abs(slopes[n][1] / np.sqrt(n) - 1) < 0.02

# Curvature of ln Phi equals truncated variance minus one
for u in (-6.0, -3.0, 0.0, 2.0):
    def raw(k):
        return integrate.quad(
            lambda s: s ** k * np.exp(-((u - s) ** 2 - u * u) / 2),
            0, 12, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    m0, m1, m2 = raw(0), raw(1), raw(2)
    variance = m2 / m0 - (m1 / m0) ** 2
    step = 1e-3
    curvature = (log_ndtr(u + step) - 2 * log_ndtr(u)
                 + log_ndtr(u - step)) / step ** 2
    assert abs(variance - 1 - curvature) < 1e-5
    assert -1 < curvature < 0

# Bounds, convergence and rates over a wide range of N
peak = np.max(g ** 2 * gumbel_density)
table = []
for n in (1e2, 1e4, 1e8, 1e16, 1e100):
    bn, an, kn = norming(n)
    log_mean_count = np.log(n) + log_ndtr(-bn + an * g)
    assert np.all(log_mean_count <= g + 1e-8)
    assert np.all(log_mean_count >= g - an ** 2 * g ** 2 / 2 - 1e-8)
    assert an < 1 / bn
    cdf = min_cdf(-bn + an * g, n)
    err_log = np.max(np.abs(cdf - gumbel))
    ratio = np.maximum(1 + sigma * an * g, 1e-300)
    err_lin = np.max(np.abs(min_cdf(-bn + np.log(ratio) / sigma, n) - gumbel))
    mn, sn, skn = moments(min_density(n))
    err_normal = np.max(np.abs(cdf - ndtr((g - mn) / sn)))
    table.append((n, bn, an, err_log, err_lin, skn, err_normal,
                  1 / (sigma * an)))
columns = np.array(table)
assert np.all(np.diff(columns[:, 3]) < 0) and np.all(np.diff(columns[:, 4]) < 0)
assert np.all(columns[:, 3] < columns[:, 4])
assert np.all(np.diff(columns[:, 7]) > 0)
assert abs(err_log / (peak * kn / 2) - 1) < 0.03
assert abs(err_lin / (peak * (kn + sigma * an) / 2) - 1) < 0.05
assert abs(bn ** 2 - 2 * np.log(n) + np.log(4 * np.pi * np.log(n))) < 0.05
assert abs(kn * bn ** 2 - 1) < 0.02
gm, gs, gskew = moments(gumbel_density)
assert abs(gskew + 12 * np.sqrt(6) * zeta(3) / np.pi ** 3) < 1e-5
assert abs(skn - gskew) < 0.05
limit_normal = np.max(np.abs(gumbel - ndtr((g - gm) / gs)))
assert np.all(np.diff(columns[:, 6]) > 0)
assert abs(err_normal - limit_normal) < 0.005

# Local Weibull slope at the characteristic chip life
shape = 1 / (sigma * a)
d = 1e-4
wplot = [np.log(-N * log_upper(-b + e / sigma)) for e in (-d, d)]
assert abs((wplot[1] - wplot[0]) / (2 * d) / shape - 1) < 1e-3


# Chip lifetimes from the exact law and from approximations
def exact_life(f):
    y = optimize.brentq(lambda v: min_cdf(v, N) - f, -12, 2, xtol=1e-13)
    return np.exp(mu + sigma * y)


def life_from_g(value):
    return np.exp(mu - sigma * b + sigma * a * value)


w = np.log(-np.log1p(-target))
life_char = life_from_g(0.0)
life_median = exact_life(0.5)
median_gumbel = life_from_g(np.log(np.log(2)))
life_exact = exact_life(target)
life_gumbel = life_from_g(w)
life_quad = life_from_g((1 - np.sqrt(1 - 2 * kappa * w)) / kappa)
life_lognormal = life_from_g(mean_g + sd_g * ndtri(target))
assert abs(life_quad / life_exact - 1) < 0.01
assert life_gumbel < life_exact < life_lognormal

# Neglected effect: Weibull test capacitors with equal mean and SD of ln t
beta = np.pi / (np.sqrt(6) * sigma)
log_eta = mu + np.euler_gamma / beta
assert abs(log_eta + gm / beta - mu) < 1e-5 and abs(gs / beta - sigma) < 1e-5


def weibull_chip(f):
    def gap(log_t):
        log_survival = -np.exp(beta * (log_t - log_eta))
        return -np.expm1(N * log_survival) - f
    return np.exp(optimize.brentq(gap, mu - 15, mu + 2, xtol=1e-12))


weibull_median, weibull_low = weibull_chip(0.5), weibull_chip(target)
scaled = np.exp(log_eta + (w - np.log(N)) / beta)
assert abs(weibull_low / scaled - 1) < 1e-6

# Neglected effect: thickness variation shared by all cells of a chip
field_acceleration, thickness_spread = 3.0, 0.01   # cm/MV; relative SD
shared_sd = field_acceleration * field * thickness_spread
c = np.linspace(-8, 8, 1601)
weight = np.exp(-c * c / 2) / np.sqrt(2 * np.pi) * (c[1] - c[0])


def shared_cdf(log_ratio, n):
    shifted = np.atleast_1d(log_ratio)[:, None] - shared_sd * c[None, :]
    return min_cdf(shifted / sigma, n) @ weight


x = np.linspace(-5, 5, 201)
shared_errors = []
for n in (1e4, 1e16, 1e100):
    centre = -sigma * norming(n)[0]
    shared_errors.append(np.max(np.abs(
        shared_cdf(centre + shared_sd * x, n) - ndtr(x))))
assert np.all(np.diff(shared_errors) < 0) and shared_errors[-1] < 0.05
shared_life = median_test * np.exp(optimize.brentq(
    lambda v: shared_cdf(v, N)[0] - target, -8, 0))
sd_log_chip = sigma * a * sd_g

# Neglected effects: temperature error and extrinsic defects
activation, temperature_error = 0.7, 2.0           # eV; K
k_ev = const.k / const.e
thermal_shift = activation / k_ev * (
    1 / temperature - 1 / (temperature + temperature_error))
defect_density = 0.1                               # per cm2
defect_fraction = -np.expm1(-defect_density * area_chip)

# Neglected effect: voltage lost through Fowler-Nordheim tunnelling current
barrier, mass_ratio, resistance = 3.1, 0.42, 10.0  # eV; free masses; ohm
F = field * 1e8                                    # V/m
mass = mass_ratio * const.m_e
B = 4 * np.sqrt(2 * mass) * (barrier * const.e) ** 1.5 / (
    3 * const.hbar * const.e)
J_formula = const.e ** 3 * F ** 2 / (
    8 * np.pi * const.h * barrier * const.e * mass_ratio) * np.exp(-B / F)


def transmission(depth):
    height = barrier + depth
    action = integrate.quad(lambda s: 2 * height / F * np.sqrt(
        2 * mass * const.e * height * (1 - s)) / const.hbar, 0, 1)[0]
    return np.exp(-action)


supply = integrate.quad(lambda e: e * transmission(e) / transmission(0.0),
                        0, 1.5, epsabs=1e-10, epsrel=1e-7)[0]
J_integral = (4 * np.pi * const.m_e * const.e ** 3 / const.h ** 3
              * supply * transmission(0.0))
assert abs(J_formula / J_integral - 1) < 0.06      # linearised exponent
J = J_integral / 1e4                               # A/cm2
voltage_drop = J * area_chip * resistance
series_shift = field_acceleration * voltage_drop / (thickness_nm * 0.1)

print(f"oxide: {thickness_nm:.1f} nm, {field:.1f} MV/cm, {temperature:.0f} K")
print(f"test area {area_test:.0e} cm2, chip area {area_chip:.1f} cm2, N = {N}")
print(f"test median {median_test:.0f} s, sigma of ln t {sigma:.2f}")
print(f"b = {b:.4f}, a = {a:.4f}, kappa = {kappa:.4f}")
print(f"sampled chips {chips}, largest CDF gap to exact law {ks:.4f}")
print(f"sampled G: mean {sample_g.mean():.3f}, SD {sample_g.std():.3f}, "
      f"skewness {sample_skew:.3f}")
print(f"exact G: mean {mean_g:.3f}, SD {sd_g:.3f}, skewness {skew_g:.3f}")
for n, pair in slopes.items():
    print(f"probit slopes near y=-30, +30 for N={n}: "
          f"{pair[0]:.4f}, {pair[1]:.4f}")
print(f"max of g^2 exp(g-exp(g)) = {peak:.4f}")
print("errors below: largest CDF gaps; shape: Weibull shape 1/(sigma a)")
for row in table:
    print(f"N={row[0]:.0e}: b={row[1]:.3f} a={row[2]:.4f} "
          f"shape={row[7]:.2f}")
    print(f"  Gumbel error: log time {row[3]:.5f}, linear time {row[4]:.5f}")
    print(f"  skewness {row[5]:.3f}, matched-lognormal error {row[6]:.4f}")
print(f"Gumbel limit: skewness {gskew:.4f}, "
      f"matched-normal error {limit_normal:.4f}")
print(f"chip characteristic life t_N = {life_char:.0f} s "
      f"= {life_char / 60:.1f} min")
print(f"chip median: exact {life_median:.0f} s, Gumbel {median_gumbel:.0f} s")
print(f"target failed fraction {target * 1e6:.0f} ppm, w = {w:.4f}")
print(f"target life: exact {life_exact:.0f} s = {life_exact / 60:.1f} min")
print(f"target life: Gumbel {life_gumbel:.0f} s, "
      f"quadratic correction {life_quad:.0f} s")
print(f"target life: lognormal fitted to chips {life_lognormal:.0f} s")
print(f"target life relative to exact: Gumbel {life_gumbel / life_exact:.3f}, "
      f"fitted lognormal {life_lognormal / life_exact:.3f}")
print(f"Weibull test capacitors: shape {beta:.3f}, "
      f"chip median {weibull_median:.0f} s")
print(f"Weibull test capacitors: target life {weibull_low:.1f} s, "
      f"exact lognormal/Weibull ratio {life_exact / weibull_low:.1f}")
print(f"field acceleration {field_acceleration:.1f} cm/MV, "
      f"thickness SD {100 * thickness_spread:.1f} %")
print(f"SD of ln t: shared {shared_sd:.3f}, "
      f"independent chip minimum {sd_log_chip:.3f}")
print(f"target life with shared variation {shared_life:.0f} s")
print("shared case, error to normal at N=1e4,1e16,1e100: "
      + ", ".join(f"{e:.4f}" for e in shared_errors))
print(f"activation energy {activation:.1f} eV, error {temperature_error:.1f} K:"
      f" ln t shift {thermal_shift:.3f}")
print(f"defects {defect_density:.1f} per cm2: "
      f"failed fraction {defect_fraction * 1e6:.0f} ppm")
print(f"barrier {barrier:.1f} eV, mass {mass_ratio:.2f} m_e, "
      f"tunnel current {J:.2e} A/cm2")
print(f"series resistance {resistance:.0f} ohm: "
      f"drop {voltage_drop * 1e3:.2f} mV, ln t shift {series_shift:.4f}")
print("all assertions hold")
```

Output:

```
oxide: 5.0 nm, 10.0 MV/cm, 398 K
test area 1e-05 cm2, chip area 0.1 cm2, N = 10000
test median 10000 s, sigma of ln t 0.40
b = 3.7190, a = 0.2526, kappa = 0.0605
sampled chips 4000, largest CDF gap to exact law 0.0086
sampled G: mean -0.531, SD 1.201, skewness -0.852
exact G: mean -0.525, SD 1.204, skewness -0.862
probit slopes near y=-30, +30 for N=2: 1.0008, 1.4119
probit slopes near y=-30, +30 for N=10000: 1.0104, 99.6336
max of g^2 exp(g-exp(g)) = 0.4802
errors below: largest CDF gaps; shape: Weibull shape 1/(sigma a)
N=1e+02: b=2.326 a=0.3752 shape=6.66
  Gumbel error: log time 0.02719, linear time 0.06443
  skewness -0.655, matched-lognormal error 0.0436
N=1e+04: b=3.719 a=0.2526 shape=9.90
  Gumbel error: log time 0.01368, linear time 0.03870
  skewness -0.862, matched-lognormal error 0.0563
N=1e+08: b=5.612 a=0.1730 shape=14.45
  Gumbel error: log time 0.00678, linear time 0.02380
  skewness -0.990, matched-lognormal error 0.0633
N=1e+16: b=8.222 a=0.1199 shape=20.85
  Gumbel error: log time 0.00335, linear time 0.01507
  skewness -1.061, matched-lognormal error 0.0670
N=1e+100: b=21.273 a=0.0469 shape=53.30
  Gumbel error: log time 0.00053, linear time 0.00506
  skewness -1.127, matched-lognormal error 0.0701
Gumbel limit: skewness -1.1395, matched-normal error 0.0707
chip characteristic life t_N = 2259 s = 37.7 min
chip median: exact 2178 s, Gumbel 2177 s
target failed fraction 100 ppm, w = -9.2103
target life: exact 1059 s = 17.7 min
target life: Gumbel 891 s, quadratic correction 1058 s
target life: lognormal fitted to chips 1363 s
target life relative to exact: Gumbel 0.841, fitted lognormal 1.286
Weibull test capacitors: shape 3.206, chip median 604 s
Weibull test capacitors: target life 38.3 s, exact lognormal/Weibull ratio 27.7
field acceleration 3.0 cm/MV, thickness SD 1.0 %
SD of ln t: shared 0.300, independent chip minimum 0.122
target life with shared variation 612 s
shared case, error to normal at N=1e4,1e16,1e100: 0.0709, 0.0359, 0.0143
activation energy 0.7 eV, error 2.0 K: ln t shift 0.102
defects 0.1 per cm2: failed fraction 9950 ppm
barrier 3.1 eV, mass 0.42 m_e, tunnel current 3.65e-03 A/cm2
series resistance 10 ohm: drop 3.65 mV, ln t shift 0.0219
all assertions hold
```
